**Test of the unitary removal of linear spin-orbit coupling in a quantum dot**

For an electron of mass \(m\) with Rashba constant \(\alpha\) and linear Dresselhaus constant \(\beta\), the transformation \(U=e^{iG}\) cancels the coupling at first order and leaves \(-m(\alpha^2+\beta^2)/\hbar^2-(m/\hbar^3)(\alpha^2-\beta^2)L_z\sigma_z\) at second order. The program asserts the first three orders symbolically, for an arbitrary potential and spinor. By diagonalizing the untransformed Hamiltonian of a parabolic dot, it asserts that the level error is of fourth order, that the lower doublet changes character when \(\alpha\) and \(\beta\) are exchanged, and that the shift is exact to numerical precision for \(|\alpha|=|\beta|\). It also asserts that the shell coupling left after \(U\) is of third order, and it tests the formulas for ellipticity, Zeeman-induced dipoles and spin-orbit coupling from the in-plane confinement. On halving the couplings, the level error falls by a factor of 15.65 and the remaining shell coupling by 7.96, close to the expected 16 and 8. In the worked example the first-shell splitting is 71.84 µeV from the formula and 68.89 µeV from diagonalization. An ellipticity of 10 % raises the diagonalized value to 211.5 µeV, the largest change among the neglected effects that the program sizes.

## Verification by program

```python
"""
Result under test: for H = p^2/2m + V(x,y) + Hso,
  Hso = [p_x (beta sx - alpha sy) + p_y (alpha sx - beta sy)] / hbar,
the unitary U = exp(iG), G = (m/hbar^2)[x (beta sx - alpha sy) + y (alpha sx - beta sy)],
removes Hso at first order and leaves
  -m(alpha^2+beta^2)/hbar^2 - (m/hbar^3)(alpha^2-beta^2) Lz sz   at second order.
alpha: Rashba, beta: linear Dresselhaus coupling (energy x length); sx, sy, sz: Pauli.
Numerical part: parabolic dot, energies in hbar*omega, lengths in l0 = sqrt(hbar/(m omega)),
  a = alpha/(l0 hbar omega), b = beta/(l0 hbar omega).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm, eigh


# ---------- symbolic test: arbitrary potential and arbitrary spinor ----------
def symbolic_test():
    x, y = sp.symbols("x y", real=True)
    m, hb = sp.symbols("m hbar", positive=True)
    al, be = sp.symbols("alpha beta", real=True)
    V = sp.Function("V")(x, y)
    psi = sp.Matrix([sp.Function("f")(x, y), sp.Function("g")(x, y)])
    s1 = sp.Matrix([[0, 1], [1, 0]])
    s2 = sp.Matrix([[0, -sp.I], [sp.I, 0]])
    s3 = sp.Matrix([[1, 0], [0, -1]])
    ax, ay = be * s1 - al * s2, al * s1 - be * s2

    def tidy(u):
        return u.applyfunc(sp.expand)

    def G(u):
        return tidy(m / hb**2 * (x * ax + y * ay) * u)

    def H0(u):
        return tidy(-hb**2 / (2 * m) * (u.diff(x, 2) + u.diff(y, 2)) + V * u)

    def Hso(u):
        return tidy(-sp.I * (ax * u.diff(x) + ay * u.diff(y)))

    def Lz(u):
        return tidy(-sp.I * hb * (x * u.diff(y) - y * u.diff(x)))

    def power(u, n, sign):
        for _ in range(n):
            u = tidy(sign * sp.I * G(u))
        return u / sp.factorial(n)

    def conjugated(op, n):
        total = sp.zeros(2, 1)
        for j in range(n + 1):
            total += power(op(power(psi, n - j, -1)), j, 1)
        return total

    def order(n):
        return tidy(conjugated(H0, n) + conjugated(Hso, n - 1))

    diff2 = al**2 - be**2
    second = (-m * (al**2 + be**2) / hb**2 * psi
              - m / hb**3 * diff2 * s3 * Lz(psi))
    third = -2 * m**2 / (3 * hb**5) * diff2 * (
        (al * s1 + be * s2) * (x * Lz(psi) + Lz(x * psi))
        + (be * s1 + al * s2) * (y * Lz(psi) + Lz(y * psi)))
    assert order(1) == sp.zeros(2, 1)
    assert tidy(order(2) - second) == sp.zeros(2, 1)
    assert tidy(order(3) - third) == sp.zeros(2, 1)


symbolic_test()

# ---------- oscillator basis for the untransformed Hamiltonian ----------
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2)


class Dot:
    """All oscillator states with nx + ny <= nmax, times spin."""

    def __init__(self, nmax):
        size = nmax + 6  # margin so that squares are exact after cutting
        low = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
        x1 = (low + low.T) / np.sqrt(2)
        k1 = (low - low.T) / (1j * np.sqrt(2))
        c = nmax + 1
        x2, k2 = (x1 @ x1)[:c, :c], (k1 @ k1)[:c, :c]
        x1, k1 = x1[:c, :c], k1[:c, :c]
        one = np.eye(c)
        shell = np.add.outer(np.arange(c), np.arange(c)).ravel()
        keep = np.where(shell <= nmax)[0]

        def op(left, right):
            return np.kron(left, right)[np.ix_(keep, keep)]

        self.shell = np.repeat(shell[keep], 2)
        self.h0 = np.diag(shell[keep] + 1.0)
        self.x, self.y = op(x1, one), op(one, x1)
        self.kx, self.ky = op(k1, one), op(one, k1)
        self.xx, self.yy = op(x2, one), op(one, x2)
        self.kxkyky, self.kykxkx = op(k1, k2), op(k2, k1)
        self.xky, self.ykx = op(x1, k1), op(k1, x1)

    def hamiltonian(self, a, b, ellipticity=0.0, cubic=0.0, lateral=0.0, zeeman=0.0):
        wx, wy = 1 + ellipticity / 2, 1 - ellipticity / 2
        orbital = self.h0 + 0.5 * ((wx**2 - 1) * self.xx + (wy**2 - 1) * self.yy)
        h = np.kron(orbital, ONE).astype(complex)
        h += np.kron(self.kx, b * SX - a * SY) + np.kron(self.ky, a * SX - b * SY)
        # cubic Dresselhaus term, sign opposite to the linear one
        h -= cubic * (np.kron(self.kxkyky, SX) - np.kron(self.kykxkx, SY))
        # sz (kx dV/dy - ky dV/dx) for V = r^2/2
        h += lateral * np.kron(self.ykx - self.xky, SZ)
        h += 0.5 * zeeman * np.kron(np.eye(len(self.h0)), SX)
        return h

    def levels(self, *args, **kw):
        return eigh(self.hamiltonian(*args, **kw), eigvals_only=True)

    def splitting(self, *args, **kw):
        e = self.levels(*args, **kw)
        return (e[4] + e[5] - e[2] - e[3]) / 2

    def shell_coupling(self, a, b):
        """Largest coupling of shells 0 and 1 before and after U."""
        g = np.kron(self.x, b * SX - a * SY) + np.kron(self.y, a * SX - b * SY)
        u = expm(1j * g)
        h = self.hamiltonian(a, b)
        block = np.ix_(self.shell == 0, self.shell == 1)
        return (np.linalg.norm(h[block], 2),
                np.linalg.norm((u @ h @ u.conj().T)[block], 2))


dot = Dot(14)


def formula_levels(a, b):
    """Second-order levels of shells N = 0, 1, 2."""
    out = []
    for N in range(3):
        for l in range(-N, N + 1, 2):
            for s in (1, -1):
                out.append(N + 1 - (a**2 + b**2) - (a**2 - b**2) * l * s)
    return np.sort(out)


# level error must be of fourth order: factor 16 when the couplings are halved
err_full = np.abs(dot.levels(0.08, 0.03)[:12] - formula_levels(0.08, 0.03)).max()
err_half = np.abs(dot.levels(0.04, 0.015)[:12] - formula_levels(0.04, 0.015)).max()
level_ratio = err_full / err_half
assert 14 < level_ratio < 18

# remaining coupling between shells must be of third order: factor 8
coupling_ratio = dot.shell_coupling(0.08, 0.03)[1] / dot.shell_coupling(0.04, 0.015)[1]
assert 7 < coupling_ratio < 9


# character of the lower doublet of the first excited shell
def lower_doublet_character(a, b):
    v = eigh(dot.hamiltonian(a, b))[1][:, 2:4]
    lz_sz = np.kron(dot.xky - dot.ykx, SZ)
    return np.trace(v.conj().T @ lz_sz @ v).real / 2


char_rashba = lower_doublet_character(0.08, 0.03)
char_dressel = lower_doublet_character(0.03, 0.08)
# tolerance: the untransformed states carry corrections of second order
assert abs(char_rashba - 1) < 0.1 and abs(char_dressel + 1) < 0.1

# equal strengths: exact shift, also in a strongly elliptic dot
equal_error = 0.0
for sign in (1, -1):
    found = dot.levels(0.15, sign * 0.15, ellipticity=0.2)[:12]
    plain = [1.1 * (i + 0.5) + 0.9 * (j + 0.5) for i in range(6) for j in range(6)]
    expected = np.repeat(np.sort(plain), 2)[:12] - 2 * 0.15**2
    equal_error = max(equal_error, np.abs(found - expected).max())
assert equal_error < 1e-7


# Zeeman field along x: dipole elements inside the ground doublet
def dipoles(a, b, zeeman):
    v = eigh(dot.hamiltonian(a, b, zeeman=zeeman))[1][:, :2]
    return [v.conj().T @ np.kron(r, ONE) @ v for r in (dot.x, dot.y)]


dx, dy = dipoles(0.05, 0.03, 0.02)
assert abs(abs(dx[0, 1]) / (0.05 * 0.02) - 1) < 0.03  # second-order corrections
assert abs(abs(dy[0, 1]) / (0.03 * 0.02) - 1) < 0.03
assert max(np.abs(d).max() for d in dipoles(0.05, 0.03, 0.0)) < 1e-9

# ---------- worked example: rough regime of a gated dot in an InAs well ----------
mass_ratio = 0.03
hw = 2.0            # meV
alpha = 10.0        # meV nm
gamma = 30.0        # meV nm^3, bulk cubic coefficient
width = 10.0        # nm, hard-wall well
field = 0.08        # MV/cm, vertical field
gap = 400.0         # meV
temperature = 0.1   # K
stray_B = 1e-3      # T
tunnel_rate = 1e9   # 1/s
zeeman_energy = 0.1  # meV

mass = mass_ratio * const.m_e
hb2m = const.hbar**2 / mass / const.e * 1e21     # meV nm^2
beta = gamma * (np.pi / width)**2
l0 = np.sqrt(hb2m / hw)
a, b = alpha / (l0 * hw), beta / (l0 * hw)
ueV = 1e3 * hw                                   # one hbar*omega in micro-eV
shift = (alpha**2 + beta**2) / hb2m * 1e3
delta = 2 * (alpha**2 - beta**2) / hb2m * 1e3
ground_exact = (1 - dot.levels(a, b)[0]) * ueV
delta_exact = dot.splitting(a, b) * ueV
assert abs(Dot(17).splitting(a, b) * ueV - delta_exact) < 1e-5  # basis converged
before, after = dot.shell_coupling(a, b)

cubic_change = dot.splitting(a, b, cubic=gamma / (l0**3 * hw)) * ueV - delta_exact
force = field * 100.0                            # meV/nm (1 MV/cm = 100 mV/nm)
lam = alpha / force                              # nm^2
lateral_change = dot.splitting(a, b, lateral=lam / l0**2) * ueV - delta_exact
lateral_formula = 2 * lam * hw / l0**2 * 1e3
# tolerance: U changes this term by corrections of second order in a, b
assert abs(lateral_change / lateral_formula - 1) < 0.2

elliptic = {}
for e in (0.01, 0.10):
    found = dot.splitting(a, b, ellipticity=e) * ueV
    predicted = np.hypot(delta_exact, e * ueV)
    assert abs(found / predicted - 1) < 0.05     # higher orders in a, b and e
    elliptic[e] = (found, np.hypot(delta, e * ueV))

dip_x, dip_y = [abs(d[0, 1]) * l0 for d in dipoles(a, b, zeeman_energy / hw)]
mass_change = 2 * hw / gap                       # mean kinetic energy of shell 1 is hw
subband = 3 * np.pi**2 * hb2m / (2 * width**2)
stray = const.hbar * stray_B / mass * 1e6
thermal = const.k * temperature / const.e * 1e6
broadening = const.hbar * tunnel_rate / const.e * 1e6

print("TESTS (energies in hbar*omega)")
print(f"level error ratio on halving couplings: {level_ratio:.2f} (fourth order: 16)")
print(f"shell coupling ratio after U: {coupling_ratio:.2f} (third order: 8)")
print(f"<Lz sz>/hbar, lower doublet, a=0.08 b=0.03: {char_rashba:+.3f}")
print(f"<Lz sz>/hbar, lower doublet, a=0.03 b=0.08: {char_dressel:+.3f}")
print(f"largest level error for |alpha|=|beta|, elliptic dot: {equal_error:.1e}")
print("INPUTS (round, rough)")
print(f"mass: {mass_ratio} m_e; hbar*omega: {hw} meV; alpha: {alpha} meV nm")
print(f"cubic coefficient: {gamma} meV nm^3; well width: {width} nm")
print(f"vertical field: {field} MV/cm; gap: {gap} meV")
print("RESULTS")
print(f"hbar^2/m: {hb2m:.1f} meV nm^2")
print(f"beta: {beta:.3f} meV nm")
print(f"dot length l0: {l0:.2f} nm")
print(f"spin-orbit length hbar^2/(m alpha): {hb2m / alpha:.1f} nm")
print(f"a: {a:.4f}; b: {b:.4f} (dimensionless)")
print(f"coupling of shells 0 and 1 before U: {before * ueV:.1f} micro-eV")
print(f"coupling of shells 0 and 1 after U: {after * ueV:.2f} micro-eV")
print(f"ground-state lowering, formula: {shift:.2f} micro-eV")
print(f"ground-state lowering, diagonalization: {ground_exact:.2f} micro-eV")
print(f"first-shell splitting, formula: {delta:.2f} micro-eV")
print(f"same in frequency: {delta * 1e-6 * const.e / const.h / 1e9:.2f} GHz")
print(f"first-shell splitting, diagonalization: {delta_exact:.2f} micro-eV")
print(f"higher orders change the splitting by: {100 * (delta_exact / delta - 1):+.2f} %")
print("NEGLECTED EFFECTS")
print(f"cubic Dresselhaus, change of splitting: {cubic_change:+.3f} micro-eV")
print(f"lambda = alpha/force: {lam:.3f} nm^2")
print(f"in-plane confinement, change, diagonalization: {lateral_change:+.2f} micro-eV")
print(f"in-plane confinement, change, formula: {lateral_formula:+.2f} micro-eV")
for e, (found, predicted) in elliptic.items():
    print(f"splitting at {100 * e:.0f} % ellipticity, diagonalization: {found:.1f} micro-eV")
    print(f"splitting at {100 * e:.0f} % ellipticity, formula: {predicted:.1f} micro-eV")
print(f"ellipticity that equals the splitting: {100 * delta / ueV:.2f} %")
print(f"nonparabolic mass change from in-plane motion, at most: {100 * mass_change:.1f} %")
print(f"second subband above first, hard walls and parabolic band: {subband:.0f} meV")
print(f"orbital splitting in {stray_B * 1e3:.0f} mT perpendicular field: {stray:.2f} micro-eV")
print(f"thermal energy at {temperature} K: {thermal:.2f} micro-eV")
print(f"tunnel broadening at {tunnel_rate:.0e} per s: {broadening:.2f} micro-eV")
print("ZEEMAN TERM")
print(f"Zeeman energy, in-plane field along x: {zeeman_energy} meV")
print(f"spin-flip dipole x, formula: {alpha * zeeman_energy / hw**2:.4f} nm")
print(f"spin-flip dipole x, diagonalization: {dip_x:.4f} nm")
print(f"spin-flip dipole y, formula: {beta * zeeman_energy / hw**2:.4f} nm")
print(f"spin-flip dipole y, diagonalization: {dip_y:.4f} nm")
print("success")
```

Running it gives:

```
TESTS (energies in hbar*omega)
level error ratio on halving couplings: 15.65 (fourth order: 16)
shell coupling ratio after U: 7.96 (third order: 8)
<Lz sz>/hbar, lower doublet, a=0.08 b=0.03: +0.961
<Lz sz>/hbar, lower doublet, a=0.03 b=0.08: -0.961
largest level error for |alpha|=|beta|, elliptic dot: 1.0e-13
INPUTS (round, rough)
mass: 0.03 m_e; hbar*omega: 2.0 meV; alpha: 10.0 meV nm
cubic coefficient: 30.0 meV nm^3; well width: 10.0 nm
vertical field: 0.08 MV/cm; gap: 400.0 meV
RESULTS
hbar^2/m: 2540.0 meV nm^2
beta: 2.961 meV nm
dot length l0: 35.64 nm
spin-orbit length hbar^2/(m alpha): 254.0 nm
a: 0.1403; b: 0.0415 (dimensionless)
coupling of shells 0 and 1 before U: 292.6 micro-eV
coupling of shells 0 and 1 after U: 3.44 micro-eV
ground-state lowering, formula: 42.82 micro-eV
ground-state lowering, diagonalization: 42.51 micro-eV
first-shell splitting, formula: 71.84 micro-eV
same in frequency: 17.37 GHz
first-shell splitting, diagonalization: 68.89 micro-eV
higher orders change the splitting by: -4.10 %
NEGLECTED EFFECTS
cubic Dresselhaus, change of splitting: +0.057 micro-eV
lambda = alpha/force: 1.250 nm^2
in-plane confinement, change, diagonalization: +3.62 micro-eV
in-plane confinement, change, formula: +3.94 micro-eV
splitting at 1 % ellipticity, diagonalization: 71.7 micro-eV
splitting at 1 % ellipticity, formula: 74.6 micro-eV
splitting at 10 % ellipticity, diagonalization: 211.5 micro-eV
splitting at 10 % ellipticity, formula: 212.5 micro-eV
ellipticity that equals the splitting: 3.59 %
nonparabolic mass change from in-plane motion, at most: 1.0 %
second subband above first, hard walls and parabolic band: 376 meV
orbital splitting in 1 mT perpendicular field: 3.86 micro-eV
thermal energy at 0.1 K: 8.62 micro-eV
tunnel broadening at 1e+09 per s: 0.66 micro-eV
ZEEMAN TERM
Zeeman energy, in-plane field along x: 0.1 meV
spin-flip dipole x, formula: 0.2500 nm
spin-flip dipole x, diagonalization: 0.2403 nm
spin-flip dipole y, formula: 0.0740 nm
spin-flip dipole y, diagonalization: 0.0711 nm
success
```
